**Equilibrium island curvature is set by edge stiffness**

For an isolated two-dimensional island of fixed area \(A\), the program tests \(\kappa=\lambda/(\beta+\beta'')\) with \(\lambda=F/(2A)\). Here \(\kappa\) is the edge curvature, \(\beta(\theta)\) the line tension at normal direction \(\theta\), and \(F\) the total edge free energy. It minimizes \(F/\sqrt A\) over Fourier shapes without using \(\beta''\) in the minimization, then asserts that curvature times stiffness is constant for a sixfold and a low-symmetry line tension. The largest relative deviations are \(4.3\times10^{-6}\) and \(1.9\times10^{-7}\). Further assertions cover the first variation on an ellipse, the minimum property on 200 random convex shapes, zigzag costs on both sides of the stability limit, the fluctuation energy, and lattice estimates from explicit path sums and path counts. For 20000 atoms with rough Cu(111) parameters at 600 K, the radii of curvature are 25.7 nm at the close-packed edge and 12.4 nm at the corner. The corner is thus 2.08 times as curved, whereas line tension alone would give a ratio of 0.98.

## Check in Python

```python
# Result under test: on the smooth equilibrium edge of a two-dimensional island
# of fixed area, curvature = lam / (beta + beta''), with lam = F / (2 A).
# theta: direction of the outward normal; beta(theta): edge free energy per length;
# stiffness: beta + beta''; F: total edge free energy; A: island area.
# Units: nm, eV, K.  Example: rough typical values for a Cu(111) island near 600 K.
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.optimize import minimize
from scipy.special import gammaln

SPACING, TEMPERATURE, ATOMS = 0.256, 600.0, 20000
BETA0, EPS, KINK = 0.9, 0.01, 0.12
STEP_AB = 0.005            # rough threefold part of beta, relative to BETA0
kT = k_boltzmann * TEMPERATURE / charge
atom_area = np.sqrt(3) / 2 * SPACING**2
area = ATOMS * atom_area

POINTS = 1024
grid = 2 * np.pi * np.arange(POINTS) / POINTS
wave = np.fft.fftfreq(POINTS, 1 / POINTS)


def beta(theta, eps=EPS, threefold=0.0):
    return BETA0 * (1 - eps * np.cos(6 * theta) - threefold * np.cos(3 * theta))


def stiffness(theta, eps=EPS):
    return BETA0 * (1 + 35 * eps * np.cos(6 * theta))


def stiffness_numeric(tension, theta, h=1e-3):
    second = (tension(theta + h) - 2 * tension(theta) + tension(theta - h)) / h**2
    return tension(theta) + second


def deriv(f):
    return np.real(np.fft.ifft(1j * wave * np.fft.fft(f)))


def geometry(x, y):
    """Speed, outward-normal angle and curvature of a counterclockwise curve."""
    dx, dy = deriv(x), deriv(y)
    speed = np.hypot(dx, dy)
    curvature = (dx * deriv(dy) - dy * deriv(dx)) / speed**3
    return speed, np.arctan2(-dx, dy), curvature


def energy_area(x, y):
    speed, theta, _ = geometry(x, y)
    energy = 2 * np.pi * np.mean(beta(theta) * speed)
    return energy, np.pi * np.mean(x * deriv(y) - y * deriv(x))


def curve_from_support(h):
    dh = deriv(h)
    return (h * np.cos(grid) - dh * np.sin(grid),
            h * np.sin(grid) + dh * np.cos(grid))


# Stiffness formula against finite differences of beta
assert np.allclose(stiffness(grid), stiffness_numeric(beta, grid), rtol=1e-5)

# First variation on an ellipse, which is not an equilibrium shape
x, y = 20 * np.cos(grid), 14 * np.sin(grid)
speed, theta, curvature = geometry(x, y)
u = 1 + 0.3 * np.cos(2 * grid) + 0.2 * np.sin(3 * grid) + 0.4 * np.cos(6 * grid)
h = 1e-3
plus = energy_area(x + h * u * np.cos(theta), y + h * u * np.sin(theta))
minus = energy_area(x - h * u * np.cos(theta), y - h * u * np.sin(theta))
dF_numeric, dA_numeric = [(p - m) / (2 * h) for p, m in zip(plus, minus)]
dF_formula = 2 * np.pi * np.mean(stiffness(theta) * curvature * u * speed)
dF_tension_only = 2 * np.pi * np.mean(beta(theta) * curvature * u * speed)
assert abs(dF_numeric / dF_formula - 1) < 1e-5
assert abs(dA_numeric / (2 * np.pi * np.mean(u * speed)) - 1) < 1e-5
assert abs(dF_numeric / dF_tension_only - 1) > 1e-3


def relax(tension, fold, count):
    """Minimize F/sqrt(A) over r(phi) = exp(Fourier series); uses beta only."""
    n = 256
    phi = 2 * np.pi / fold * np.arange(n) / n
    orders = fold * np.arange(1, count + 1)
    arg = np.outer(phi, orders)
    both = np.tile(orders, 2)
    g0 = np.hstack([np.cos(arg), np.sin(arg)]) / both
    g1 = np.hstack([-np.sin(arg), np.cos(arg)])
    g2 = -g0 * both**2

    def totals(c):
        r, slope = np.exp(g0 @ c), g1 @ c
        normal = phi - np.arctan(slope)
        energy = 2 * np.pi * np.mean(tension(normal) * r * np.sqrt(1 + slope**2))
        return energy, np.pi * np.mean(r**2), r, slope, normal

    def objective(c):
        energy, enclosed = totals(c)[:2]
        return energy / np.sqrt(enclosed)

    best = minimize(objective, np.zeros(2 * count), method="BFGS",
                    jac="3-point", options={"gtol": 1e-8, "maxiter": 500})
    assert np.max(np.abs(best.jac)) < 1e-6
    energy, enclosed, r, slope, normal = totals(best.x)
    bend = (1 + slope**2 - g2 @ best.x) / (r * (1 + slope**2)**1.5)
    return normal, bend, energy, enclosed


def low_symmetry(theta):
    return 1 + 0.03 * np.cos(2 * theta) + 0.01 * np.sin(3 * theta)


deviations = []
for tension, fold, count in ((low_symmetry, 1, 24), (beta, 6, 14)):
    normal, bend, energy, enclosed = relax(tension, fold, count)
    product = bend * stiffness_numeric(tension, normal) / (energy / (2 * enclosed))
    deviations.append(np.max(np.abs(product - 1)))
    assert deviations[-1] < 2e-3
    tension_product = bend * tension(normal)
    assert tension_product.max() / tension_product.min() > 1.2
# The last relaxation is the sixfold island: scale it to the wanted area
scale = np.sqrt(area / enclosed)
free_radius_edge, free_radius_corner = scale / bend[0], scale / bend[128]

# Closed-form equilibrium curve with support function beta/lam
_, area_beta = energy_area(*curve_from_support(beta(grid)))
lam = BETA0 * np.sqrt(np.pi * (1 - 35 * EPS**2 / 2) / area)
x_eq, y_eq = curve_from_support(beta(grid) / lam)
F_eq, A_eq = energy_area(x_eq, y_eq)
assert abs(A_eq / area - 1) < 1e-9
assert abs(F_eq / (2 * lam * area) - 1) < 1e-9
assert np.allclose(geometry(x_eq, y_eq)[2], lam / stiffness(grid), rtol=1e-6)
edge, corner = 0.0, np.pi / 6
radius_edge, radius_corner = stiffness(edge) / lam, stiffness(corner) / lam
assert abs(free_radius_edge / radius_edge - 1) < 2e-3
assert abs(free_radius_corner / radius_corner - 1) < 2e-3

# Minimum property on random convex shapes
rng = np.random.default_rng(4)
ratios = []
for _ in range(200):
    support = np.ones(POINTS)
    for n in range(2, 6):
        a, b = rng.uniform(-0.1, 0.1, 2) / (n**2 - 1)
        support += a * np.cos(n * grid) + b * np.sin(n * grid)
    F_try, A_try = energy_area(*curve_from_support(support))
    ratios.append(F_try**2 / (4 * A_try * area_beta))
assert min(ratios) > 1
assert abs(F_eq**2 / (4 * A_eq * area_beta) - 1) < 1e-9

# Shape with radius of curvature proportional to beta, at the same area
F_wrong, A_wrong = energy_area(*curve_from_support(1 + EPS / 35 * np.cos(6 * grid)))
penalty = F_wrong * np.sqrt(area / A_wrong) - F_eq
assert penalty > 0


# Shallow zigzag: its cost has the sign of the stiffness
def zigzag_cost(theta, eps, tilt=0.01):
    pair = beta(theta + tilt, eps) + beta(theta - tilt, eps)
    return (pair / (2 * np.cos(tilt)) - beta(theta, eps)) / (tilt**2 / 2)


for eps in (EPS, 0.04):
    assert abs(zigzag_cost(corner, eps) / stiffness(corner, eps) - 1) < 5e-3
assert zigzag_cost(corner, EPS) > 0 > zigzag_cost(corner, 0.04)

# Second variation at fixed area by direct displacement of the edge
for n in (2, 3, 5, 6):
    size, cost = 0.01, 0.0
    for sign in (1, -1):
        shift = sign * size * np.cos(n * grid)
        F_new, A_new = energy_area(x_eq + shift * np.cos(grid),
                                   y_eq + shift * np.sin(grid))
        cost += 0.5 * (F_new * np.sqrt(area / A_new) - F_eq)
    # for n = 6 the area constraint mixes in a little uniform growth
    assert abs(cost / (np.pi * lam / 2 * (n**2 - 1) * size**2) - 1) < 1e-2
modes = np.arange(2, 200001, dtype=float)
assert abs(np.sum(1 / (modes**2 - 1)) - 0.75) < 1e-5
rms_total = np.sqrt(3 * kT / (4 * np.pi * lam))
rms_six = np.sqrt(kT / (35 * np.pi * lam))
six_amplitude = EPS * BETA0 / lam

# Lattice estimate, close-packed edge: bonds forward, obliquely up, obliquely down
w = np.exp(-KINK / kT)
half_steps = 400
older = np.zeros(2 * half_steps + 3)
older[half_steps + 1] = 1.0
newer = w * (np.roll(older, 1) + np.roll(older, -1))
height = (np.arange(older.size) - half_steps - 1) * SPACING * np.sqrt(3) / 2
record = {}
for j in range(2, half_steps + 1):
    older, newer = newer, older + w * (np.roll(newer, 1) + np.roll(newer, -1))
    if j in (half_steps // 2, half_steps):
        total = newer.sum()
        record[j] = np.log(total), np.sum(newer * height**2) / total
length = half_steps / 2 * SPACING / 2
log_rate, spread_rate = [(b - a) / length for a, b in
                         zip(record[half_steps // 2], record[half_steps])]
lattice_beta_edge = 2 * KINK / SPACING - kT * 2 / SPACING * np.arcsinh(w)
lattice_stiff_edge = kT * np.sqrt(1 + w**2) / (1.5 * SPACING * w)
assert abs(2 * KINK / SPACING - kT * log_rate - lattice_beta_edge) < 1e-6
assert abs(kT / spread_rate / lattice_stiff_edge - 1) < 1e-5

# Lattice estimate, corner direction: shortest paths of two bond directions
half = 5000


def log_paths(extra):
    return (gammaln(2 * half + 1) - gammaln(half + extra + 1)
            - gammaln(half - extra + 1))


path_length = np.sqrt(3) * half * SPACING
lattice_beta_corner = (2 * KINK - kT * np.log(2)) / (SPACING * np.sqrt(3) / 2)
lattice_stiff_corner = 2 * np.sqrt(3) * kT / SPACING
counted_beta = (2 * half * 2 * KINK - kT * log_paths(0)) / path_length
shift = 50
bending = 2 * log_paths(0) - log_paths(shift) - log_paths(-shift)
counted_stiff = kT * path_length * bending / (shift * SPACING)**2
assert abs(counted_beta / lattice_beta_corner - 1) < 1e-3
assert abs(counted_stiff / lattice_stiff_corner - 1) < 1e-3


# Difference between the two kinds of close-packed step
def beta_ab(theta):
    return beta(theta, EPS, STEP_AB)


stiff_a = stiffness_numeric(beta_ab, 0.0)
stiff_b = stiffness_numeric(beta_ab, np.pi / 3)
assert abs((stiff_a - stiff_b) / (16 * STEP_AB * BETA0) - 1) < 1e-3

delta_mu = lam * atom_area
print(f"input: temperature {TEMPERATURE:.0f} K, kT = {kT:.5f} eV")
print(f"input: atomic spacing {SPACING:.3f} nm, atoms {ATOMS}")
print(f"input: beta0 {BETA0:.2f} eV/nm, eps {EPS:.3f}, kink {KINK:.2f} eV")
print(f"stability limit of eps: {1 / 35:.5f}")
print(f"area per atom: {atom_area:.5f} nm^2")
print(f"island area: {area:.1f} nm^2")
print(f"radius of circle of equal area: {np.sqrt(area / np.pi):.3f} nm")
print(f"lambda: {lam:.5f} eV/nm^2")
print(f"total edge free energy: {F_eq:.3f} eV")
print(f"line tension, close-packed edge: {beta(edge):.4f} eV/nm")
print(f"line tension, corner: {beta(corner):.4f} eV/nm")
print(f"stiffness, close-packed edge: {stiffness(edge):.4f} eV/nm")
print(f"stiffness, corner: {stiffness(corner):.4f} eV/nm")
print(f"radius of curvature from law, edge: {radius_edge:.3f} nm")
print(f"radius of curvature from law, corner: {radius_corner:.3f} nm")
print(f"radius from free minimization, edge: {free_radius_edge:.3f} nm")
print(f"radius from free minimization, corner: {free_radius_corner:.3f} nm")
print(f"curvature, edge: {1 / radius_edge:.5f} 1/nm")
print(f"curvature, corner: {1 / radius_corner:.5f} 1/nm")
print(f"curvature ratio corner/edge, law: {radius_edge / radius_corner:.4f}")
print(f"same ratio if beta alone ruled: {beta(edge) / beta(corner):.4f}")
print(f"largest relative deviation, low-symmetry test: {deviations[0]:.1e}")
print(f"largest relative deviation, sixfold test: {deviations[1]:.1e}")
print(f"ellipse, dF per unit displacement, numeric: {dF_numeric:.5f} eV/nm")
print(f"ellipse, same from stiffness formula: {dF_formula:.5f} eV/nm")
print(f"ellipse, same with beta alone: {dF_tension_only:.5f} eV/nm")
print(f"smallest F^2/(4 A A_beta), 200 random shapes: {min(ratios):.5f}")
print(f"energy penalty of beta-only shape: {penalty:.4f} eV")
print(f"energy penalty of beta-only shape: {penalty / kT:.2f} kT")
print(f"chemical potential rise: {1000 * delta_mu:.3f} meV per atom")
print(f"adatom density factor exp(dmu/kT): {np.exp(delta_mu / kT):.4f}")
print(f"kink Boltzmann factor: {w:.4f}")
print(f"lattice line tension, edge, directed paths: {lattice_beta_edge:.3f} eV/nm")
print(f"lattice line tension, corner, shortest paths: {lattice_beta_corner:.3f} eV/nm")
print(f"lattice stiffness, edge, directed paths: {lattice_stiff_edge:.3f} eV/nm")
print(f"lattice stiffness, corner, shortest paths: {lattice_stiff_corner:.3f} eV/nm")
print(f"input: relative threefold part of beta: {STEP_AB:.3f}")
print(f"stiffness of the two step kinds: {stiff_a:.4f}, {stiff_b:.4f} eV/nm")
print(f"rms thermal edge displacement: {rms_total:.3f} nm")
print(f"rms amplitude of one sixfold mode: {rms_six:.3f} nm")
print(f"equilibrium sixfold amplitude: {six_amplitude:.3f} nm")
print(f"smallest radius / atomic spacing: {radius_corner / SPACING:.1f}")
print("tests ok")
```

Printed output:

```
input: temperature 600 K, kT = 0.05170 eV
input: atomic spacing 0.256 nm, atoms 20000
input: beta0 0.90 eV/nm, eps 0.010, kink 0.12 eV
stability limit of eps: 0.02857
area per atom: 0.05676 nm^2
island area: 1135.1 nm^2
radius of circle of equal area: 19.008 nm
lambda: 0.04731 eV/nm^2
total edge free energy: 107.396 eV
line tension, close-packed edge: 0.8910 eV/nm
line tension, corner: 0.9090 eV/nm
stiffness, close-packed edge: 1.2150 eV/nm
stiffness, corner: 0.5850 eV/nm
radius of curvature from law, edge: 25.684 nm
radius of curvature from law, corner: 12.366 nm
radius from free minimization, edge: 25.684 nm
radius from free minimization, corner: 12.366 nm
curvature, edge: 0.03894 1/nm
curvature, corner: 0.08087 1/nm
curvature ratio corner/edge, law: 2.0769
same ratio if beta alone ruled: 0.9802
largest relative deviation, low-symmetry test: 1.9e-07
largest relative deviation, sixfold test: 4.3e-06
ellipse, dF per unit displacement, numeric: 6.26732 eV/nm
ellipse, same from stiffness formula: 6.26732 eV/nm
ellipse, same with beta alone: 5.95808 eV/nm
smallest F^2/(4 A A_beta), 200 random shapes: 1.00230
energy penalty of beta-only shape: 0.0995 eV
energy penalty of beta-only shape: 1.93 kT
chemical potential rise: 2.685 meV per atom
adatom density factor exp(dmu/kT): 1.0533
kink Boltzmann factor: 0.0982
lattice line tension, edge, directed paths: 0.898 eV/nm
lattice line tension, corner, shortest paths: 0.921 eV/nm
lattice stiffness, edge, directed paths: 1.378 eV/nm
lattice stiffness, corner, shortest paths: 0.700 eV/nm
input: relative threefold part of beta: 0.005
stiffness of the two step kinds: 1.2510, 1.1790 eV/nm
rms thermal edge displacement: 0.511 nm
rms amplitude of one sixfold mode: 0.100 nm
equilibrium sixfold amplitude: 0.190 nm
smallest radius / atomic spacing: 48.3
tests ok
```
